PROBLEM

A Hg₁₋ₓCdₓTe film near zero gap fills 0 < z < L, with L = 20 nm. Model it by two bands at zero in-plane wavevector:

H = −iħv σx d/dz + m(z) σz, ψ = (a, b).

Inside, m = Δ ≥ 0, so the bulk gap is 2Δ. Outside, m = M → +∞. Assumed model parameters: v = 10⁶ m/s, and either Δ = 0 or Δ = 20 meV.

(a) Find the wall conditions.
(b) Find the quantisation condition.
(c) Compute the lowest positive level E₀ and the film gap for both Δ.

SOLUTION

(a) Wall conditions

Hψ = Eψ is first order in z. If a = b = 0 at a wall, then ψ = 0 throughout the film. So both components cannot vanish there.

An impenetrable wall passes no normal current:

j = v ψ†σxψ = 2v Re(a*b) = 0.

Hence b = iλa with λ real, or a = 0 (the limit |λ| → ∞). One real parameter remains, and the barrier fixes it.

For z > L and |E| < M, take ψ ∝ exp(−κz), with ħvκ = √(M² − E²). The first row of Hψ = Eψ reads

iħvκ b + M a = E a → b/a = i √[(M − E)/(M + E)].

For z < 0 the decaying solution is exp(+κz), and the ratio changes sign. At finite M, ψ is continuous at the walls. Letting M → ∞ then gives

b/a = −i at z = 0, b/a = +i at z = L.

(b) Quantisation

Inside, write b = −iβ:

ħv a′ = (E + Δ)β, ħv β′ = −(E − Δ)a.

Therefore a″ = −k²a, with E² = Δ² + (ħvk)².

Set q = ħvk and s = E + Δ, and take |E| > Δ. The solution with β(0) = a(0) is, up to a factor,

a = q cos kz + s sin kz
β = (q/s)(s cos kz − q sin kz).

The right wall requires β(L) + a(L) = 0:

2q cos kL + (s − q²/s) sin kL = 0.

Since q² = (E + Δ)(E − Δ), the bracket equals 2Δ. Thus

ħvk cos kL + Δ sin kL = 0,

or, for Δ > 0,

tan kL = −ħvk/Δ.

No level has |E| ≤ Δ when Δ > 0:
- |E| < Δ: k = iκ gives tanh κL = −ħvκ/Δ, whose sides have opposite signs for κ > 0.
- E = ±Δ: direct integration gives 1 + ΔL/(ħv) = 0, which is impossible.

Roots, n = 0, 1, 2, …:
- Δ = 0: cos kL = 0, so kL = (n + ½)π.
- Δ > 0: one root in each interval (n + ½)π < kL < (n + 1)π, because there tan kL rises from −∞ to 0 while −ħvk/Δ is negative and falls.
- ΔL/(ħv) → ∞ at fixed n: kL → (n + 1)π.

The condition contains k but not the sign of E, so levels come in pairs ±E. The film gap is 2E₀.

(c) Numbers

ħv = 658 meV nm
ħv/L = 32.9 meV

Δ = 0:
kL = π/2
E₀ = πħv/(2L) = 51.7 meV
film gap = 103 meV

Δ = 20 meV:
ΔL/(ħv) = 0.608
tan kL = −kL/0.608 → kL = 1.883
k = 0.0941 nm⁻¹
ħvk = 62.0 meV
E₀ = √[(20 meV)² + (62.0 meV)²] = 65.1 meV
film gap = 130 meV

In this model, opening the bulk gap from 0 to 40.0 meV widens the film gap by 26.8 meV, which is less than the bulk change.